Conduction-band splitting and electron polarization in a ZnMnSe spin aligner

**Problem**

A ZnMnSe layer serves as a spin aligner: electrons that come to equilibrium in it acquire a preferred spin direction from the manganese spins. The effective manganese fraction is x = 0.03, the conduction-band exchange constant is N0α = 0.26 eV, and the manganese spin is S = 5/2. The temperature is 4.2 K.

(a) Find the spin splitting Δ of the conduction band when the manganese spins are fully aligned.

(b) Find the polarization P of free, nondegenerate electrons in thermal equilibrium.

(c) Find the magnetic field that gives P = 0.99, and the electron density above which the upper spin band begins to fill at zero temperature with the manganese still fully aligned.

For part (c), use these rough values for the host: effective mass m* = 0.16 m_e, electron g factor g* = 1.1, and an empirical temperature offset T0 = 2 K, which represents the antiferromagnetic coupling between manganese ions. The manganese g factor is g = 2.

The effective fraction x counts the manganese that responds to the field; ions whose spins cancel in antiferromagnetic pairs are already excluded. Polarization means the difference between the densities in the lower and upper spin bands, divided by their sum. It refers to electrons inside the layer, not to a current injected into another material.

**First estimate by scaling**

An electron spread over the crystal feels each magnetic ion in proportion to the ion's concentration and spin. The energy scale is therefore xN0αS, up to a numerical factor that scaling cannot supply. Since 0.03 × 0.26 eV is about 0.008 eV, multiplication by 2.5 gives

Δ ~ 0.02 eV = 20 meV.

The thermal energy at 4.2 K is about 0.4 meV, so Δ/k_BT ~ 50. The minority-to-majority density ratio is then of order exp(−50), or 2 × 10⁻²². Even if the unknown factor halved Δ, the ratio would be only about 10⁻¹¹. Nearly complete polarization is a safe conclusion; the size of the remaining minority is not.

For the field, P = 0.99 needs a minority ratio near 0.005, hence Δ of about 5k_BT. This is one tenth of the saturated splitting. The manganese alignment should be of the order of its Zeeman energy gμ_BSB divided by k_B(T + T0). With gS = 5 and μ_B/k_B about 0.67 K/T, setting this quotient to 0.1 gives

B ~ 0.1 × 6.2 K/(5 × 0.67 K/T) ~ 0.2 T.

For the density, take one electron per cube of the de Broglie wavelength at kinetic energy Δ. A free electron of 1 eV has a wavelength of about 1.2 nm, and the wavelength varies as the inverse square root of mass times energy. It is therefore about 1.2 nm/√(0.16 × 0.02), or 21 nm, and the density is of order 10¹⁷ cm⁻³.

**Exact solution within the mean-field model**

*Splitting.* Let the magnetic field point along +z. The Zeeman energy of a manganese spin is gμ_BBS_z, so the lowest manganese level has S_z = −5/2. The exchange energy of a conduction electron with spin s at position r is

H_ex = −α Σ_i S_i · s δ(r − R_i),

where R_i are the manganese positions and both spins are measured in units of ħ. The constant α is an energy times a volume and includes the weight of the band-edge Bloch function at a cation. N0 is the number of cation sites per volume.

At the band edge the envelope function is uniform, with squared modulus 1/V in a crystal of volume V. Its first-order exchange energy is therefore

⟨H_ex⟩ = −(α/V) Σ_i S_i · s.

There are xN0V active manganese ions. Replacing each spin by its thermal mean gives Σ_i S_i = xN0V⟨S⟩, and the volume cancels. Only the z component of ⟨S⟩ survives, so

E(s_z) = E_0 − xN0α⟨S_z⟩s_z.

At saturation ⟨S_z⟩ = −S, and the two minus signs combine:

E(s_z) = E_0 + xN0αS s_z.

The electron levels have s_z = +1/2 and −1/2. Subtracting them gives

Δ = E↑ − E↓ = xN0αS[1/2 − (−1/2)] = xN0αS.

Each level moves by Δ/2, in opposite directions. The lower electron spin points along −z, parallel to the manganese spins, as a positive α requires. The numerical answer to part (a) is

Δ = 0.03 × 0.26 eV × 2.5 = 0.0195 eV = 19.5 meV.

The electron's own Zeeman energy is not included here; it enters below, where the field is specified.

The averaging step replaces a random arrangement of strong local potentials by a uniform one. It was tested on a periodic cubic lattice of 8000 sites with 240 randomly placed manganese ions, all with fixed, aligned spins. The hopping energy, 1866 meV, was chosen to match the host's cation density and effective mass. Diagonalization for this one arrangement gave a splitting of 19.53 meV, about 0.2% above the mean-field value.

Both spin edges also moved down together by 0.40 meV. This shift depends on the lattice: on a face-centred cubic one with the same site density and mass it is about 0.45 meV, while the splitting stays about 0.2% above mean field. Perturbation theory accounts for the form of this result. Reversing the electron spin reverses the sign of the local potential, so even-order energies are the same for both spins and odd-order energies are opposite. The second-order energy of a lowest state cannot be positive: it lowers both edges and leaves their difference alone. For fixed spins and a purely exchange potential, corrections to the splitting start at third order. A real manganese site also differs from a zinc site by a spin-independent potential, and its cross term with the exchange changes the splitting at second order. In the same lattice model an offset of +200 meV lowers the splitting by about 4.7% and one of −200 meV raises it by about 5.5%; on the face-centred cubic lattice the changes are about 5% and 6%. The 0.2% therefore belongs to the exchange-only model, and N0α is best read as an effective band-edge constant. Because the manganese spins were fixed, this calculation does not test processes in which an electron and a manganese ion exchange spin. With the manganese fully aligned, these are open only to the upper, antiparallel electron, enter at second order, and in a lattice model of this kind lower the splitting by roughly 1 to 2%, more than the 0.2% found above.

*Polarization.* Let ε_k be the orbital energies, common to the two spin bands, and let μ be their common chemical potential. When all occupations are much smaller than one, the Fermi function reduces to a Boltzmann factor, and the density in band s is

n_s = (1/V) exp[(μ − E_s)/k_BT] Σ_k exp(−ε_k/k_BT).

The orbital sum and the chemical potential cancel in the ratio

r = n↑/n↓ = exp(−Δ/k_BT).

Dividing the numerator and denominator of P by n↓, and then multiplying both by exp(Δ/2k_BT), gives

P = (n↓ − n↑)/(n↓ + n↑) = (1 − r)/(1 + r) = tanh(Δ/2k_BT).

The cancellation does not require a parabolic band. It also holds for Landau levels, provided both spins have the same orbital ladder. Their spacing at 5 T is 3.6 meV, ten times k_BT, so the orbital motion is strongly changed while the nondegenerate polarization at given Δ is not.

For the present case, k_BT = 0.3619 meV, and hence

Δ/k_BT = 19.5/0.3619 = 53.88,
P = tanh(26.94).

This is so close to one that the difference is the useful quantity:

1 − P = 2r/(1 + r) = 2/[exp(Δ/k_BT) + 1] ≈ 8 × 10⁻²⁴.

The answer to part (b) is therefore P = 1 for every practical purpose. The minority ratio is r ≈ 4 × 10⁻²⁴, but neither its leading digit nor its power of ten is secure: with the field-dependent splitting derived below, it is 8 × 10⁻²⁰ at 5 T and 3 × 10⁻²⁵ at 17.1 T. Since ln r = −Δ/k_BT, a 1% increase in N0α lowers ln r by 0.54 and reduces r by a factor of about 1.7. What the number does show is that thermal excitation across the splitting is negligible under the stated conditions.

Two limits display the role of temperature. For Δ ≪ k_BT, P ≈ Δ/2k_BT, and the polarization is proportional to the splitting. For Δ ≫ k_BT, 1 − P ≈ 2 exp(−Δ/k_BT), and further splitting has almost no visible effect on P.

*Field needed.* Full manganese alignment is an assumption about the field, not a consequence of low temperature alone. Without a field this paramagnetic model has ⟨S_z⟩ = 0 and no splitting. Define

η = gμ_BB/[k_B(T + T0)].

The six manganese levels m = −5/2, …, +5/2 have weights exp(−mη). Their sum is a geometric series:

Z = Σ_m exp(−mη) = sinh[(S + 1/2)η]/sinh(η/2).

Differentiating ln Z with respect to η brings down −m, so ⟨S_z⟩ = −d(ln Z)/dη. This gives

⟨S_z⟩ = −{(S + 1/2)coth[(S + 1/2)η] − (1/2)coth(η/2)}.

The alignment is A = −⟨S_z⟩/S, which is the Brillouin function. The direct electron Zeeman energy, g*μ_BBs_z, has the same sign as the exchange term, so the two splittings add:

Δ(B,T) = xN0αS A(B,T) + g*μ_BB.

For small η, use coth z ≈ 1/z + z/3. The inverse terms cancel, leaving

A ≈ (η/3S)[(S + 1/2)² − 1/4] = (S + 1)η/3.

In terms of the Zeeman quotient y = Sη this is A ≈ (S + 1)y/(3S) = 0.467y for S = 5/2.

The condition P = 0.99 means exp(Δ/k_BT) = (1 + P)/(1 − P) = 199, so Δ = 5.29k_BT, or 1.92 meV. Solving with the full Brillouin function gives B = 0.385 T at 4.2 K. With T0 only roughly known this means about 0.4 T: the value runs from 0.355 T for T0 = 1.5 K to 0.416 T for T0 = 2.5 K. It also holds only for nondegenerate electrons; for non-interacting electrons the field needed rises to 0.40 T at 10¹⁵ cm⁻³, 0.56 T at 10¹⁶ cm⁻³ and about 1.7 T at 10¹⁷ cm⁻³. In contrast, 99% alignment of the active manganese needs 17.1 T when x and T0 are held fixed. The electrons polarize long before the manganese saturates because the saturated splitting is so many times k_BT.

At 1 T the alignment is only 0.246 and the splitting 4.86 meV, yet 1 − P is already about 3 × 10⁻⁶. This figure counts band populations, not spin. With partly aligned manganese the lower electron can also exchange spin with an ion, and second-order theory in the lattice model puts the resulting deficit in spin polarization near 2 to 2.5 × 10⁻³ at 0.385 T, 1 × 10⁻³ at 1 T and 3 × 10⁻⁴ at 5 T. A spin polarization of 0.99 would then need about 0.40 to 0.41 T rather than 0.385 T. At 5 T the alignment is 0.80 and the splitting 15.9 meV, of which 0.32 meV is the direct Zeeman term. The 19.5 meV of part (a) is thus the limit of the exchange contribution at fixed x, not the value at a few tesla. It is not an upper bound for the real alloy. With a nearest-neighbour coupling of about 12 K, the antiferromagnetic pairs excluded from x begin to align near 18 T, and at 17 T and 4.2 K they already add a few percent to the splitting.

*Density at which the upper band fills.* At zero temperature electrons first fill the lower spin band. The upper band starts to fill when the Fermi energy, measured from the lower edge, reaches Δ. The corresponding wavenumber satisfies

ħ²k_c²/(2m*) = Δ.

The occupied states fill a sphere of volume 4πk_c³/3. There is one state of a given spin per (2π)³/V of wavenumber space, so

n_c = (4πk_c³/3)/(2π)³ = k_c³/(6π²) = (2m*Δ/ħ²)^(3/2)/(6π²).

For the saturated splitting this gives n_c = 4.0 × 10¹⁷ cm⁻³, which completes part (c) for non-interacting electrons with the orbital effect of the field ignored. The field that aligns the manganese also quantizes the orbits and adds the direct Zeeman term. With both included, n_c rises to about 4.6 × 10¹⁷ cm⁻³ at 5.5 T, where the alignment reaches 99% at zero temperature, and to about 6.3 × 10¹⁷ cm⁻³ at 17.1 T.

**Comparison of the estimate with the solution**

For the splitting, scaling gave 20 meV and the solution 19.5 meV. The closeness is partly good fortune: the numerical factor that scaling left open turns out to be one, because the two electron spin projections differ by one unit.

For the minority population, the estimate Δ/k_BT ~ 50 lies 7% below 53.9. That small error is exponentiated: the estimated ratio, 2 × 10⁻²², is about 50 times the calculated 4 × 10⁻²⁴. Both lead to the same polarization, because P is insensitive to its argument in this regime while 1 − P is not.

The field estimate, 0.2 T, is about half the solved value of 0.385 T. The missing factor is mainly the initial slope 0.467 of the alignment. The bare quotient is the slope for a spin with only the two levels ±S. Intermediate orientations respond less, so the slope (S + 1)/(3S) falls from 1 at S = 1/2 through 0.467 at S = 5/2 to 1/3 for a classical spin.

The density estimate is low by a factor of about four. A Fermi sphere holds 4π/3 electrons of one spin per cubed wavelength at its surface, rather than one. This geometrical factor accounts for the discrepancy apart from rounding.

**What happens at high electron density**

The nondegenerate formula belongs to densities well below the one-spin effective density of states, which without Landau quantization is

N_s = [m*k_BT/(2πħ²)]^(3/2) = 1.3 × 10¹⁵ cm⁻³ at 4.2 K.

Between this value and n_c the electrons become degenerate, but nearly all can still occupy the lower band. At 10¹⁷ cm⁻³, for example, the Fermi energy is about Δ(n/n_c)^(2/3) = 7.8 meV. The upper edge remains 11.7 meV, or 32k_BT, above it, and the calculated P is 1.0000. Landau quantization lowers the chemical potential, measured from the lowest level, to 6.0 meV at 5 T and 1.5 meV at 17.1 T, which widens this margin at given Δ. The tanh formula no longer gives the correct minority density, though at the saturated splitting its practical conclusion survives. At 1 T it does not: the minority ratio at this density is about 0.17.

Above n_c the two Fermi seas share one chemical potential. At zero temperature,

(ħ²/2m*)(6π²n↓)^(2/3) = Δ + (ħ²/2m*)(6π²n↑)^(2/3).

Dividing by (ħ²/2m*)(6π²)^(2/3) and using the definition of n_c gives

n↓^(2/3) − n↑^(2/3) = n_c^(2/3).

Now write n↓ = n(1 + P)/2 and n↑ = n(1 − P)/2, where n is the total density:

(1 + P)^(2/3) − (1 − P)^(2/3) = (2n_c/n)^(2/3).

For small P the left side is 4P/3, so

P ≈ (3/4)(2n_c/n)^(2/3).

At n = 5 × 10¹⁸ cm⁻³ this gives 0.219. Fermi-Dirac integration at 4.2 K, with the splitting held at 19.5 meV, also gives 0.219. At 10¹⁸ cm⁻³ the integrated value is 0.62. The assumed splitting is still 54 times k_BT in both cases; the relevant comparison is now between Δ and the Fermi energy. Away from the band edge the conduction states mix with valence states, whose exchange constant has the opposite sign. An eight-band Kane estimate with N0β ≈ −1.1 eV lowers the splitting near the Fermi wavenumber at 5 × 10¹⁸ cm⁻³ to 17–18 meV, and gives P of 0.60 to 0.61 at 10¹⁸ cm⁻³ and 0.20 to 0.21 at 5 × 10¹⁸ cm⁻³. All these values treat the electrons as non-interacting. The radius of the sphere holding one electron is 1.2 effective Bohr radii at 5 × 10¹⁸ cm⁻³, 2.1 at 10¹⁸ cm⁻³ and 2.8 at n_c, and exchange between electrons favors polarization. A local-spin-density estimate at zero temperature, with relative permittivity 9, raises P to about 0.80 at 10¹⁸ cm⁻³ and 0.26 at 5 × 10¹⁸ cm⁻³, and moves the onset of upper-band filling to roughly 7 × 10¹⁷ cm⁻³.

Landau quantization does not cancel for degenerate electrons, but its effect is small in the case examined. At 10¹⁸ cm⁻³ and 5 T, with the splitting fixed at 15.9 meV, including the Landau levels changes P from 0.512 to 0.507. At 17.1 T, where the level spacing is 12.4 meV, the effect is larger: with the splitting held at 19.5 meV, P changes from 0.62 to 0.59 at 10¹⁸ cm⁻³ and from 0.84 to 0.97 at 6 × 10¹⁷ cm⁻³, while at 5 × 10¹⁸ cm⁻³ it stays near 0.22.

**The real device**

Aligners of this kind are used at liquid-helium temperature in fields of a few tesla, and an effective manganese fraction of a few percent is a realistic choice. The host parameters used here are rough. The assumption of nondegenerate electrons fails once the free density approaches the effective density of states. At 4.2 K this is about 10¹⁵ cm⁻³ without Landau quantization, 5 × 10¹⁵ cm⁻³ at 2 T and 1.3 × 10¹⁶ cm⁻³ at 5 T. Nearly complete polarization lasts to higher density, until the upper band starts to fill, but that onset follows the splitting actually reached and, without Landau quantization, scales as Δ^(3/2). At 4.2 K the n_c formula gives 1.2 × 10¹⁷ cm⁻³ at 2 T, 1.9 × 10¹⁷ cm⁻³ at 3 T and 2.9 × 10¹⁷ cm⁻³ at 5 T, all below the saturated 4.0 × 10¹⁷ cm⁻³. Landau quantization raises these onsets to 1.4, 2.2 and 3.5 × 10¹⁷ cm⁻³; at 4.2 K thermal filling has lowered P to 0.96–0.97 there, and P = 0.99 is passed at about 1.2, 2.0 and 3.2 × 10¹⁷ cm⁻³. At 3.5 × 10¹⁷ cm⁻³ the non-interacting P is 0.58, 0.76 and about 0.95 at these fields. In this model, raising the density to 5 × 10¹⁸ cm⁻³ lowers the bulk polarization from one to 0.22, even with saturated manganese. The polarization of an injected current is a different quantity and also depends on transport and on the interface.

Light doping does not simply provide the missing free electrons. The rough Mott criterion puts the donor density needed for a metallic gas near 7 × 10¹⁷ cm⁻³, so the free gas assumed at 10¹⁷ cm⁻³ would not come from donors in the layer. This estimate also lies above the non-interacting n_c, but the margin is thin. The ratio of 1.7 falls to about 1.1 for m* = 0.145 m_e, permittivity 9.5 and a Mott factor of 0.25 in place of 0.26, and the onset with electron interaction, roughly 7 × 10¹⁷ cm⁻³, is as large as the Mott density itself. Conduction through donor states near this density lies outside the model. With relative permittivity 9, the hydrogenic donor binding energy is 26.9 meV, or 74k_BT. Consider N_D uncompensated, isolated donors, each holding at most one electron, with both bound and free electrons fully polarized. Measure μ from the lower band edge and let E_b be the binding energy. When μ lies many k_BT above the donor level and below the band edge, the free density and the ionized-donor density are

n = N_s exp(μ/k_BT),
N_D⁺ = N_D exp[−(E_b + μ)/k_BT].

Neutrality requires n = N_D⁺. Multiplying the two expressions eliminates μ:

n = (N_D N_s)^(1/2) exp(−E_b/2k_BT).

For N_D = 10¹⁶ cm⁻³ the formula gives 0.3 cm⁻³ with the zero-field binding energy and N_s. The field that polarizes the electrons raises both: the binding energy becomes 28.6 meV at 5 T and 32.4 meV at 17.1 T, and the free density falls to about 0.08 and 10⁻³ cm⁻³. The binding energy enters exponentially, so with a rough permittivity even the power of ten is uncertain. The conclusion is not: the density is negligible beside N_D, and the electrons are frozen onto the donors. Free nondegenerate electrons at 4.2 K therefore cannot come from isolated donors in the layer. They must be supplied otherwise, for example by injection or by light, and the equilibrium formula applies only if their spins relax before they leave or recombine.

Warming the layer would release donor electrons, but it weakens the alignment. For nondegenerate electrons with the field held at 5 T, and with x and T0 kept at their helium-temperature values, P falls to 0.17 at 77 K and 0.016 at 300 K. At these temperatures the antiferromagnetic pairs excluded from x are thermally broken; estimates that include them give about 0.18 to 0.21 at 77 K and 0.020 to 0.022 at 300 K. Both changes in tanh(Δ/2k_BT) act in the same direction: the manganese alignment decreases and the thermal energy increases. Bound magnetic polarons, disorder broadening, electron-electron interaction and spin exchange between electrons and manganese ions are not included in these figures. The numerical output below lists the values calculated without them.

Calculated quantities

```
INPUTS
effective Mn fraction: 0.03
exchange constant: 0.26 eV
Mn spin: 2.5; temperature: 4.2 K
rough effective mass: 0.16 m_e
rough relative permittivity: 9.0
rough electron g factor: 1.1; Mn g: 2.0
rough temperature offset T0: 2.0 K
rough lattice constant: 0.567 nm
MAIN RESULT
saturated splitting: 19.500 meV = 0.0195 eV
kT: 0.36193 meV
splitting / kT: 53.878; half of it: 26.939
minority / majority density: 3.991e-24
1 - P: 7.981e-24
RANDOM-Mn LATTICE CHECK
sites: 8000; Mn sites: 240; hopping: 1866.4 meV
splitting by diagonalization: 19.532 meV
common shift of both spin edges: -0.403 meV
FINITE FIELD AND TEMPERATURE (nondegenerate)
1 T, 4.2 K: Mn alignment 0.2458, splitting 4.856 meV, P 0.999997
5 T, 4.2 K: Mn alignment 0.7990, splitting 15.898 meV, P 1.000000
5 T, 77.0 K: Mn alignment 0.0988, splitting 2.244 meV, P 0.167512
5 T, 300.0 K: Mn alignment 0.0259, splitting 0.824 meV, P 0.015940
direct Zeeman term at 5 T: 0.318 meV
field for 99% Mn alignment at 4.2 K: 17.14 T
field for P = 0.99 at 4.2 K: 0.385 T
DEGENERACY AT 4.2 K
one-spin effective density of states: 1.330e+15 cm^-3
density where upper spin band starts to fill: 3.957e+17 cm^-3
same density by counting box states: 3.957e+17 cm^-3
P at 1e+17 cm^-3, saturated splitting: 1.0000
P at 1e+18 cm^-3, saturated splitting: 0.6204
P at 5e+18 cm^-3, saturated splitting: 0.2187
lower, upper band at 5e18: 3.047e+18, 1.953e+18 cm^-3
cyclotron energy at 5 T: 3.618 meV
P at 1e18 cm^-3, 5 T, no Landau levels: 0.5119
P at 1e18 cm^-3, 5 T, with Landau levels: 0.5070
DONORS
hydrogenic binding: 26.88 meV; radius: 2.977 nm
binding / kT at 4.2 K: 74.26
free density for 1e+16 cm^-3 donors: 2.74e-01 cm^-3
rough Mott factor: 0.26; density: 6.66e+17 cm^-3
P at rough Mott density, saturated splitting: 0.7899
```
